\section*{External charge when a charge crosses one layer of a stack}

In a gate stack of 0.8 nm SiO$_2$, 2.0 nm HfO$_2$ and 0.5 nm Al$_2$O$_3$, let $10^{12}$ electrons per cm$^2$ cross the SiO$_2$ while the bias is held at 0.80 V. The charge that crosses has magnitude 0.1602 $\mu$C/cm$^2$, but the external wire carries only 0.0911 $\mu$C/cm$^2$, or 57\% of it. The SiO$_2$ makes up 24\% of the physical thickness, so distance alone does not explain the number. What counts is the share of the equivalent thickness.

Let the substrate electrode lie at $z=0$ and the gate at $z=T$. Layer $i$ has thickness $t_i$ and static relative permittivity $k_i$ along $z$. Its equivalent thickness is that of an SiO$_2$ layer with the same capacitance per area,
\begin{equation}
d_i=\frac{3.9\,t_i}{k_i},\qquad d=\sum_i d_i .
\end{equation}
The electrodes are taken first as ideal equipotential planes, and the dielectrics as linear and laterally uniform. The substrate is at zero potential and the gate at $V$. It is convenient to measure position by the inverse capacitance per area accumulated from the substrate,
\begin{equation}
s(z)=\int_0^z\frac{dz'}{\varepsilon_0k(z')},\qquad S=s(T)=\frac{d}{3.9\,\varepsilon_0},\qquad w(z)=\frac{s(z)}{S}.
\end{equation}
The function $w$ rises from 0 at the substrate to 1 at the gate.

Place a sheet of charge $\sigma$ per area at $z_0$. Gauss's law makes the displacement along $z$ constant on either side of it, with values $D_-$ below and $D_+$ above, where $D_+-D_-=\sigma$. The field is $D/(\varepsilon_0k)$, and the potential difference is minus its integral:
\begin{align}
V&=-D_-\,s(z_0)-D_+\,[S-s(z_0)]\nonumber\\
&=-(D_+-\sigma)\,s(z_0)-D_+\,[S-s(z_0)]\nonumber\\
&=-D_+S+\sigma s(z_0).
\end{align}
Hence $D_+=[\sigma s(z_0)-V]/S$. The normal that points from the gate into the dielectric is $-\hat z$, so the gate carries $\sigma_G=-D_+$. At the substrate the normal is $+\hat z$, so $\sigma_S=D_-=D_+-\sigma$. Therefore
\begin{equation}
\sigma_G=\frac VS-\sigma w(z_0),\qquad
\sigma_S=-\frac VS-\sigma\,[1-w(z_0)].
\label{sheet}
\end{equation}
The two induced parts add to $-\sigma$, as overall neutrality requires.

The same law holds for a point charge $q$, although its field has lateral components. Let $\phi$ be the actual potential, and compare it with the reference potential $w(z)$, which belongs to the charge-free stack with the gate at unit potential and the substrate grounded. Let $\boldsymbol\varepsilon$ be the permittivity tensor, with $z$ as a principal axis; its lateral part may differ from its normal part. Since $w'=1/(\varepsilon_0kS)$, the vector $\boldsymbol\varepsilon\nabla w=\hat z/S$ is constant and has no divergence. The actual potential obeys $\nabla\cdot(\boldsymbol\varepsilon\nabla\phi)=-\rho$. Because the tensor is symmetric, the terms $\nabla w\cdot\boldsymbol\varepsilon\nabla\phi$ and $\nabla\phi\cdot\boldsymbol\varepsilon\nabla w$ cancel, and the divergence theorem gives
\begin{equation}
\int\!\left[w\,\nabla\!\cdot(\boldsymbol\varepsilon\nabla\phi)-\phi\,\nabla\!\cdot(\boldsymbol\varepsilon\nabla w)\right]d^3r
=\oint\!\left[w\,\boldsymbol\varepsilon\nabla\phi-\phi\,\boldsymbol\varepsilon\nabla w\right]\cdot d\mathbf A .
\end{equation}
The left side is $-q\,w(z_0)$. On the right, the substrate contributes nothing because both potentials vanish there. The side walls contribute nothing if they lie beyond the lateral reach of the charge. At the gate $w=1$ and $\phi=V$, and the integral of $\varepsilon_0k\,\partial_z\phi$ over its area $A$ is the gate charge $Q_G$. The right side is thus $Q_G-VA/S$, so that
\begin{equation}
Q_G=CV-q\,w(z_0),\qquad C=\frac AS .
\label{point}
\end{equation}
The lateral position and the lateral permittivity have dropped out because the reference potential depends on $z$ alone.

Now let $q$ move from $z_a$ to $z_b$, with the bias the same before and after. Other charges $q_m$ at fixed positions add terms $-q_mw(z_m)$ to Eq.~(\ref{point}), and these cancel in the difference together with $CV$. As long as $q$ stays inside the dielectric, the gate charge can change only through the wire. Count the external charge $q_{\rm ext}$ as positive when it flows through the wire from gate to substrate. Then
\begin{equation}
q_{\rm ext}=-\Delta Q_G=q\,[w(z_b)-w(z_a)] .
\label{move}
\end{equation}
For a complete crossing of layer $j$ towards the gate, $s$ rises by $t_j/(\varepsilon_0k_j)=d_j/(3.9\,\varepsilon_0)$. Division by $S=d/(3.9\,\varepsilon_0)$ gives
\begin{equation}
\boxed{\,q_{\rm ext}=q\,\frac{d_j}{d}\,}
\label{result}
\end{equation}
which is the result to be proved. The reference value 3.9 cancels. A positive charge moving up through the stack sends positive charge down through the wire, so the two motions close a current loop.

If the layer touches an electrode, the path begins or ends at contact. Just before a charge reaches the gate, $w=1$ and it has induced $-q$ there. On contact the two neutralize each other, and no further charge passes through the wire. The fractions $d_j/d$ add to one, so a passage from electrode to electrode delivers $q$.

The fraction has a direct meaning. In the charge-free stack the displacement is the same in every layer, so layer $j$ takes the voltage $V_j=V d_j/d$. The wire therefore carries $q$ times the layer's share of the bias in the charge-free stack. A layer whose ratio $t_j/k_j$ is small compared with the sum of these ratios over the stack takes little of the voltage, and a charge that crosses it moves little external charge. Within one layer $w$ is linear in $z$, so a charge moving at velocity $v$ drives the current $qv/(\varepsilon_0k_jS)$ if the bias is held throughout and the motion is slow enough for the lattice to follow. Half of a layer gives half of its fraction.

For the example, rough permittivities of 3.9, 20 and 9 give
\begin{equation}
d=0.8000+0.3900+0.2167=1.4067\ {\rm nm}.
\end{equation}
The fractions are $0.8000/1.4067=0.5687$ for SiO$_2$, 0.2773 for HfO$_2$ and 0.1540 for Al$_2$O$_3$. The HfO$_2$ occupies 61\% of the physical thickness, but a charge that crosses it sends only 28\% of its own value through the wire. Crossing half of it gives a fraction of 0.1386. A numerical solution of Poisson's equation for a point charge in this stack, with lateral permittivities unequal to the normal ones, gives the same three fractions to the four digits quoted.

The moving charge is negative, $-0.1602\ \mu$C/cm$^2$, so
\begin{equation}
q_{\rm ext}/A=-0.1602\times0.5687=-0.0911\ \mu{\rm C/cm^2}.
\end{equation}
The minus sign says that positive charge flows through the wire towards the gate. The gate charge accordingly rises from 1.9639 to 2.0550 $\mu$C/cm$^2$. The electrons, now trapped at the SiO$_2$/HfO$_2$ interface, lower the field in the SiO$_2$ from 5.69 to 5.49 MV/cm. They raise it from 1.11 to 1.16 MV/cm in the HfO$_2$ and from 2.46 to 2.58 MV/cm in the Al$_2$O$_3$. The fields have to shift in opposite directions because the total voltage is held.

One might try to obtain Eq.~(\ref{result}) by equating the battery's work to the work done on the charge by the original field. This gives the right answer, but the full energy balance has further terms. For the single sheet, write $s$ for $s(z_0)$. The field energy per area is
\begin{align}
U&=\tfrac12\left[D_-^2s+D_+^2(S-s)\right]
=\tfrac12\left[D_+^2S-2D_+\sigma s+\sigma^2s\right]\nonumber\\
&=\frac12\left[\frac{(\sigma s-V)^2-2\sigma s(\sigma s-V)}{S}+\sigma^2s\right]
=\frac{V^2}{2S}+\frac{\sigma^2s(S-s)}{2S}.
\end{align}
The force on the sheet is $\sigma$ times the mean of the fields on its two sides. With $dz=\varepsilon_0k\,ds$, the work done on it in a small step is
\begin{equation}
dW=\sigma\,\frac{D_-+D_+}{2}\,ds
=\left[\frac{\sigma(\sigma s-V)}{S}-\frac{\sigma^2}{2}\right]ds,
\end{equation}
while $dU=[\sigma^2/2-\sigma^2s/S]\,ds$. The terms in $\sigma^2$ cancel in the sum, and
\begin{equation}
dU+dW=-\frac{V\sigma}{S}\,ds=V\,d\sigma_G ,
\end{equation}
which is the battery's work. The terms in $\sigma^2$ describe the attraction of the sheet to its induced charges. They exchange energy between the field and the sheet and take none from the battery. At zero bias the battery does no work at all, yet Eq.~(\ref{result}) still gives an external charge.

The condition of fixed bias is essential. If the voltage changes by $\Delta V$, Eq.~(\ref{point}) gives
\begin{equation}
q_{\rm ext}=q\,[w(z_b)-w(z_a)]-C\,\Delta V .
\label{bias}
\end{equation}
With the gate disconnected, $q_{\rm ext}=0$ and the response appears as a voltage. For $N$ electrons per area moved across the first layer, whose inverse capacitance is $s_1=s(t_1)$,
\begin{equation}
\Delta V=-eNs_1=-\frac{0.1602\ \mu{\rm C/cm^2}}{2.455\ \mu{\rm F/cm^2}}\times0.5687=-37.1\ {\rm mV},
\end{equation}
where 2.455 $\mu$F/cm$^2$ is the stack capacitance $1/S$. A different shift follows if the substrate charge is to return to the value it had before, when the electrons still belonged to it. By Eq.~(\ref{sheet}), with $\sigma=-eN$, this requires $-V/S=-(V+\Delta V)/S+eN(1-s_1/S)$, hence
\begin{equation}
\Delta V=eN(S-s_1)=+28.15\ {\rm mV}.
\end{equation}
The first shift weights the trapped charge by the equivalent thickness below it, the second by that above it. The second corresponds to the usual threshold shift, in which the channel charge is restored.

The other charges must also stay in place. If several move, their contributions add, each with its own change of $w$. An electron and a hole created inside layer $j$ are a simple case. Let the hole move up a distance $x$ to the upper face and the electron move down $t_j-x$ to the lower face. Their contributions are $e(d_j/d)\,x/t_j$ and $(-e)(d_j/d)\,[-(t_j-x)/t_j]$. The sum is $e\,d_j/d$, wherever the pair was created.

Linearity can be relaxed for a small charge. If the field is a nonlinear function $E(D,z)$, a first-order expansion of the voltage condition in $\sigma$ has the form used above, with $\partial E/\partial D$ at the operating point in place of $1/(\varepsilon_0k)$. The fractions then follow from the differential permittivities and depend on bias.

A silicon substrate breaks the assumption of an ideal electrode, because its surface potential changes with its charge. Let the channel hold $n$ electrons per area, neglect depletion charge, and let $N$ electrons be trapped where the inverse capacitance from the oxide surface is $s_b$. The displacement has magnitude $en$ below the traps and $e(n+N)$ above them. Apart from a constant, the total voltage is
\begin{equation}
V_{\rm tot}=\psi_s(n)+enS+eN(S-s_b),
\label{semi}
\end{equation}
where $e\psi_s$ is the height of the Fermi level above the band edge at the oxide surface. Define the differential equivalent thickness of the silicon by $d_s=(3.9\,\varepsilon_0/e)\,d\psi_s/dn$, and let $S_s=d_s/(3.9\,\varepsilon_0)$.

Suppose first that the trapped electrons start as a separate sheet at the oxide surface. Then $s_b$ changes from 0 to $s_1$ at constant $N$, and for small changes $e\Delta n(S+S_s)-eNs_1=0$. The gate charge grows by $e\Delta n$, which is the fraction $d_1/(d+d_s)$ of $eN$. The silicon acts as one more layer in series.

If the electrons are instead taken from the channel, $N$ itself starts from zero. Equation~(\ref{semi}) then gives $\Delta n(S+S_s)+N(S-s_1)=0$, and the gate charge grows by
\begin{equation}
e(\Delta n+N)=eN\left[1-\frac{S-s_1}{S+S_s}\right]=eN\,\frac{d_1+d_s}{d+d_s}.
\end{equation}
An electron from the channel crosses the silicon's equivalent layer as well as the SiO$_2$. The same holds for the voltage shift with the gate disconnected. There $\Delta n=-N$, and for small changes Eq.~(\ref{semi}) gives $\Delta V=-eN(s_1+S_s)$. With the value of $d_s$ estimated below this is about $-56$ mV, instead of the $-37.1$ mV found for ideal electrodes.

The size of $d_s$ can be estimated with one occupied subband and the trial density $b^3z^2e^{-bz}/2$ for each electron, where $z$ now runs into the silicon. With normal mass $m_z$, the kinetic energy is $K=\hbar^2b^2/(8m_z)$. The fraction of electrons beyond $x=bz$ is $G=e^{-x}(1+x+x^2/2)$, and the field there is $enG/\varepsilon_{\rm Si}$. One integration by parts gives the mean potential energy
\begin{equation}
P=\frac{e^2n}{\varepsilon_{\rm Si}b}\int_0^\infty G^2\,dx=\frac{33}{16}\,\frac{e^2n}{\varepsilon_{\rm Si}b}.
\end{equation}
The total energy per electron is $K+P/2$, since each pair is counted once. As $K\propto b^2$ and $P\propto n/b$, its minimum requires $2K=P/2$, so $b^3\propto n$. The subband energy $E_0=K+P=5K$ then varies as $n^{2/3}$. At the initial density of $1.226\times10^{13}$ cm$^{-2}$ the model gives $E_0=0.232$ eV. The slope $dE_0/dn=2E_0/(3n)$ contributes about 0.27 nm to $d_s$. The rest of $d_s=0.414$ nm comes from the rise of the Fermi level above the subband. For a constant two-dimensional density of states $g$ this rise is $k_BT\ln(e^{n/(gk_BT)}-1)$, evaluated at 300 K.

The two silicon fractions are therefore $0.800/1.821=0.439$ and $1.214/1.821=0.667$. Solving Eq.~(\ref{semi}) with the full $\psi_s(n)$, at fixed total voltage, gives 0.438 and 0.667. In this model the ideal value of 0.569 is thus lowered by 23\% or raised by 17\%, depending on where the electrons start. The silicon fractions are uncertain by a few hundredths. The third digits belong to the trial density: the one-subband Hartree problem solved without it gives $E_0=0.228$ eV and $d_s=0.410$ nm. The model also leaves out exchange, correlation and the penetration of the wave function into the oxide. Without depletion charge, the one-subband model puts the Fermi level slightly above the band edge deep in the silicon. This is a defect of the model: when higher subbands are included, the Fermi level falls below that edge. With higher subbands and a fixed depletion charge of 1 to $6\times10^{12}$ elementary charges per cm$^2$, the result depends on what is held. At the same channel density, $d_s$ falls to about 0.36--0.38 nm and the fractions become about 0.45 and 0.66, but the SiO$_2$ field then rises to 6.2--8.5 MV/cm. At the original 0.80 V across the stack the channel density is lower, $d_s$ is about 0.40--0.42 nm, and the fractions stay near 0.44 and 0.66--0.67. For a depletion charge of $3\times10^{12}$ cm$^{-2}$ at the same channel density, penetration into the oxide lowers $d_s$ by about 0.05 nm and a rough local-density exchange-correlation term by about 0.03 nm. Together they take $d_s$ from 0.37 to about 0.29 nm and the fractions to about 0.47 and 0.64.

The layer thicknesses are of the order used in scaled logic gates, though a 0.5 nm film is so thin that a bulk permittivity is a rough description of it. The initial SiO$_2$ field is 0.57 of a rough breakdown field of 10 MV/cm, which makes this a strongly driven stack. Among the corrections to the final charge estimated here, the silicon electrode matters most when leakage is subtracted. Field penetration into the metal gate need not be small: a screening length of 0.05 nm with unit background permittivity would add 0.195 nm to $d$ and by itself lower the ideal SiO$_2$ fraction to 0.50. Dielectric nonlinearity has not been sized.

Time also matters. Before the lattice responds, only the electronic permittivities act. With rough values of 2.1, 4.4 and 3.1, the SiO$_2$ fraction is 0.382. If the bias were held even on that time scale, the remaining 0.187 would follow as the lattice polarizes. At the other extreme, tunnelling adds a steady current. A WKB estimate with rough barriers of 3.1, 1.5 and 2.8 eV and tunnelling masses of 0.5, 0.2 and 0.3 electron masses gives a transmission near $8\times10^{-10}$. Multiplied by $en$ and an attempt rate $E_0/h$, this is a leakage of order 0.1 A/cm$^2$. With these inputs it takes about a microsecond to pass as much charge as the trapping event sends through the wire. Both numbers are only rough guides: a change of 0.3 eV in all barriers, or of 20\% in all tunnelling masses, shifts them by roughly a factor of ten. A measurement of $q_{\rm ext}$ must separate the leakage from the trapping signal.

Finally, the electrodes must be wide enough. For one electron at the SiO$_2$/HfO$_2$ interface, with isotropic layers, 99\% of the charge induced on the gate lies within a radius of 9.5 nm. Within several nanometres of an edge, the side walls can give $w$ a lateral dependence, and the external charge then depends on the lateral position too. The program contains the input values of the worked example, and its output lists the main results. It does not include the Hartree solution without the trial density, the estimates with higher subbands, depletion charge, oxide penetration and exchange-correlation, the shift for a disconnected gate on silicon, the screening in the metal gate, or the changes of barrier and tunnelling mass.

\section*{Calculated quantities}
\begin{verbatim}
Largest error of fraction, 40 random stacks: 8e-14
SiO2: t = 0.8 nm, k = 3.9, equivalent thickness = 0.8000 nm
HfO2: t = 2.0 nm, k = 20.0, equivalent thickness = 0.3900 nm
Al2O3: t = 0.5 nm, k = 9.0, equivalent thickness = 0.2167 nm
Total equivalent thickness: 1.4067 nm
Total physical thickness: 3.3 nm
SiO2: charge fraction = 0.5687, point-charge solver = 0.5687, physical thickness share = 0.2424
HfO2: charge fraction = 0.2773, point-charge solver = 0.2773, physical thickness share = 0.6061
Al2O3: charge fraction = 0.1540, point-charge solver = 0.1540, physical thickness share = 0.1515
Fraction for half of the HfO2 layer: 0.1386
Voltage across the stack: 0.80 V
Stack capacitance: 2.455 uF/cm2
Gate charge before trapping: 1.9639 uC/cm2
Trapped electrons: 1.0e+12 per cm2
Charge that crosses SiO2: -0.1602 uC/cm2
External charge, gate to substrate: -0.0911 uC/cm2
Gate charge after trapping: 2.0550 uC/cm2
Gate voltage change, gate charge held: -37.12 mV
Gate voltage change, substrate charge held: 28.15 mV
SiO2: field before = 5.687 MV/cm, after = 5.487 MV/cm
HfO2: field before = 1.109 MV/cm, after = 1.160 MV/cm
Al2O3: field before = 2.464 MV/cm, after = 2.579 MV/cm
Rough SiO2 breakdown field (input): 10 MV/cm
SiO2 field before trapping / breakdown: 0.57
Radius holding 99% of one electron's gate charge: 9.5 nm
Inversion density: 1.226e+13 per cm2
Subband energy above Si band edge: 0.232 eV
Mean distance of channel electrons from oxide: 1.42 nm
Silicon equivalent thickness d_s: 0.414 nm
SiO2 fraction, Si electrode, start at oxide surface: 0.4380
  same from d_1/(d+d_s): 0.4393
SiO2 fraction, Si electrode, electron from channel: 0.6672
  same from (d_1+d_s)/(d+d_s): 0.6669
SiO2: electronic-only k = 2.1, fraction before lattice response = 0.3822
HfO2: electronic-only k = 4.4, fraction before lattice response = 0.4560
Al2O3: electronic-only k = 3.1, fraction before lattice response = 0.1618
SiO2: rough barrier = 3.1 eV, tunnelling mass = 0.5 m_e
HfO2: rough barrier = 1.5 eV, tunnelling mass = 0.2 m_e
Al2O3: rough barrier = 2.8 eV, tunnelling mass = 0.3 m_e
WKB transmission, order of magnitude: 8e-10
Leakage current, order of magnitude: 9e-02 A/cm2
Time for leakage to equal external charge: 1e-06 s
\end{verbatim}
